# Floor coverage and etch rate in a deep hole: two derivations: a program that tests the result

```python
"""Floor coverage and etch rate in a deep cylindrical hole.

Result under test: a*r*theta^2 - (1 + r + a*r)*theta + 1 = 0, where
  theta = covered fraction of floor sites,
  r = beta*ion_flux/(S0*neutral_flux),  a = S0*(1-K)/K,
  K = probability that a neutral entering the mouth reaches the floor,
  S0 = reaction probability on a bare floor,
  beta = adsorbed neutrals removed per ion at full coverage.
Etch rate = Y*ion_flux*theta/n (Y atoms per ion, n atoms per volume).
Ceilings: theta = 1 (ion-limited) and theta = 1/(r*(1+a)) (neutral-limited).
Transport is computed in units of the hole radius.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import toeplitz
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def coverage(a, r):
    """Physical root of the quadratic, in a form regular at a = 0."""
    b = 1 + r + a * r
    return 2 / (b + np.sqrt(b * b - 4 * a * r))


def load(K, S0):
    return S0 * (1 - K) / K


def disc_exchange(r1, r2, h):
    """Area times view factor between coaxial discs a distance h apart."""
    s = h**2 + r1**2 + r2**2
    root = np.sqrt(np.maximum(s**2 - 4 * r1**2 * r2**2, 0))
    return 2 * np.pi * r1**2 * r2**2 / (s + root)


def floor_response(aspect, annuli=1, wall_loss=0.0, rings=800):
    """First-arrival flux on a black floor, and floor-to-floor returns.

    The mouth flux is one. Walls re-emit diffusely the part not lost.
    """
    length = 2.0 * aspect
    z = np.linspace(0, length, rings + 1)
    dz = z[1]
    g = disc_exchange(1.0, 1.0, np.arange(rings + 1) * dz)
    row = np.empty(rings)
    row[0] = 2 * np.pi * dz - 2 * (g[0] - g[1])
    row[1:] = g[:-2] - 2 * g[1:-1] + g[2:]
    wall_wall = toeplitz(row)
    edges = np.linspace(0, 1, annuli + 1)
    areas = np.pi * np.diff(edges**2)
    through = np.diff(disc_exchange(edges[:, None], 1.0, z[None, :]), axis=0)
    floor_wall = through[:, :-1] - through[:, 1:]
    floor_mouth = through[:, -1]
    mouth_wall = (g[:-1] - g[1:])[::-1]
    keep = 1 - wall_loss
    matrix = 2 * np.pi * dz * np.eye(rings) - keep * wall_wall
    sources = np.column_stack([mouth_wall, floor_wall.T])
    wall_flux = np.linalg.solve(matrix, sources)
    arrivals = keep * floor_wall @ wall_flux
    first = (floor_mouth + arrivals[:, 0]) / areas
    returns = arrivals[:, 1:] / areas[:, None]
    return first, returns, areas / np.pi


def self_consistent(response, r, S0):
    """Mean coverage from local site balance, without the quadratic."""
    first, returns, weights = response
    theta = np.ones(len(first))
    for _ in range(600):
        reflected = 1 - S0 * (1 - theta)
        flux = np.linalg.solve(np.eye(len(first)) - returns * reflected, first)
        theta = flux / (flux + r)
    return float(weights @ theta), theta


def trace_particles(aspect, stick, count):
    """Follow neutrals: fraction reaching the floor and fraction reacting."""
    length = 2.0 * aspect
    radius = np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    pos = np.column_stack([radius * np.cos(angle), radius * np.sin(angle),
                           np.zeros(count)])
    normal = np.tile([0.0, 0.0, 1.0], (count, 1))
    seen = np.zeros(count, dtype=bool)
    reached = reacted = 0
    while len(pos):
        sphere = rng.normal(size=pos.shape)
        sphere /= np.linalg.norm(sphere, axis=1)[:, None]
        way = normal + sphere
        way /= np.linalg.norm(way, axis=1)[:, None]
        aa = way[:, 0]**2 + way[:, 1]**2
        bb = pos[:, 0] * way[:, 0] + pos[:, 1] * way[:, 1]
        cc = pos[:, 0]**2 + pos[:, 1]**2 - 1
        step = (-bb + np.sqrt(np.maximum(bb**2 - aa * cc, 0))) / aa
        z_end = pos[:, 2] + step * way[:, 2]
        at_floor = z_end > length
        step[at_floor] = ((length - pos[at_floor, 2]) / way[at_floor, 2])
        pos = pos + step[:, None] * way
        reached += np.count_nonzero(at_floor & ~seen)
        seen |= at_floor
        absorbed = at_floor & (rng.random(len(pos)) < stick)
        reacted += np.count_nonzero(absorbed)
        normal = np.column_stack([-pos[:, 0], -pos[:, 1], np.zeros(len(pos))])
        normal /= np.linalg.norm(normal, axis=1)[:, None]
        normal[at_floor] = [0.0, 0.0, -1.0]
        alive = (z_end >= 0) & ~absorbed
        pos, normal, seen = pos[alive], normal[alive], seen[alive]
    return reached / count, reacted / count


# Particle tracing against surface exchange and the summed-return flux.
# Tolerances cover sampling noise and the uneven floor illumination.
K5 = floor_response(5)[0][0]
traced_K, traced_uptake = trace_particles(5, 0.3, 200000)
formula_uptake = 0.3 * K5 / (K5 + 0.3 * (1 - K5))
assert abs(traced_K / K5 - 1) < 0.02
assert abs(traced_uptake / formula_uptake - 1) < 0.025

# Ring-size convergence in a deep hole.
K40_coarse = floor_response(40, rings=400)[0][0]
K40_fine = floor_response(40)[0][0]
assert abs(K40_coarse / K40_fine - 1) < 0.004


def balance_root(K, S0, r):
    """Coverage from an explicit sum over returns and a bracketed root."""
    powers = np.arange(3000)

    def net(theta):
        S = S0 * (1 - theta)
        flux = K * np.sum(((1 - S) * (1 - K))**powers)
        return (1 - theta) * flux - r * theta
    return brentq(net, 0, 1, xtol=1e-14, rtol=1e-13)


# Quadratic, root choice, and both ceilings over a broad parameter range.
for _ in range(100):
    K, S0 = rng.uniform(0.02, 0.99), rng.uniform(0.05, 1)
    r = 10**rng.uniform(-2, 2)
    a, theta = load(K, S0), balance_root(K, S0, r)
    assert abs(theta - coverage(a, r)) < 1e-9
    roots = np.roots([a * r, -(1 + r + a * r), 1]).real
    assert np.count_nonzero((roots > 0) & (roots < 1)) == 1
    assert max(roots) > 1
    if a * r < 1:
        assert 0 < 1 - theta < r / (1 - a * r)
    shortfall = 1 - r * (1 + a) * theta
    assert 0 < shortfall < theta
    assert abs(shortfall - theta / (1 + a * (1 - theta))) < 1e-7
assert abs(balance_root(0.1, 0.5, 1e-4) - 1) < 2e-4
a_test = load(0.1, 0.5)
assert abs(balance_root(0.1, 0.5, 1e4) * 1e4 * (1 + a_test) - 1) < 1e-4
assert abs(balance_root(1.0, 0.5, 0.7) - coverage(0.0, 0.7)) < 1e-10
for q in (0.4, 2.5):
    small_r = 1e-7
    limit_theta = brentq(lambda t: (1 - t) / (1 + q / small_r * (1 - t))
                         - small_r * t, 0, 1, xtol=1e-15)
    assert abs(limit_theta - min(1, 1 / q)) < 1e-5

# Example inputs: rough typical values for silicon etched by Cl and Ar ions.
diameter = 100e-9
temperature = 400.0
mtorr = const.torr * 1e-3
p_neutral, p_total = 2 * mtorr, 10 * mtorr
neutral_mass = 35.45 * const.atomic_mass
ion_flux = 1e20
S0, Y, x = 0.5, 1.0, 3.0
beta = x * Y
atom_density, site_density = 5e28, 1e19
neutral_flux = p_neutral / np.sqrt(2 * np.pi * neutral_mass
                                 * const.k * temperature)
r = beta * ion_flux / (S0 * neutral_flux)
to_nm_min = 1e9 * 60
ion_rate = Y * ion_flux / atom_density * to_nm_min

print(f"Hole diameter: {diameter*1e9:.0f} nm")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Cl partial pressure: {p_neutral/mtorr:.1f} mTorr")
print(f"Neutral flux: {neutral_flux/1e4:.3e} cm^-2 s^-1")
print(f"Ion flux: {ion_flux/1e4:.2e} cm^-2 s^-1")
print(f"Ion current density: {ion_flux*const.e*0.1:.2f} mA/cm2")
print(f"S0 = {S0:.2f}, Y = {Y:.1f} atoms/ion, x = {x:.1f}, beta = {beta:.1f}")
print(f"Substrate density: {atom_density/1e6:.1e} cm^-3")
print(f"Ion load r: {r:.4f} (dimensionless)")
print(f"Ion-limited rate: {ion_rate:.1f} nm/min")
print("AR | K | a | theta | floor/mouth flux | rate | neutral ceiling (nm/min)")

rates, thetas, loads = {}, {}, {}
for aspect in (1, 5, 10, 20, 40, 60):
    response = floor_response(aspect)
    K = response[0][0]
    assert abs(response[1][0, 0] - (1 - K)) < 1e-9
    a = load(K, S0)
    theta = coverage(a, r)
    direct_theta = self_consistent(response, r, S0)[0]
    assert abs(theta - direct_theta) < 1e-8
    S = S0 * (1 - theta)
    flux_ratio = K / (K + S * (1 - K))
    neutral_rate = (S0 * K * neutral_flux / (K + S0 * (1 - K))
                    / (x * atom_density) * to_nm_min)
    uptake_rate = (S * flux_ratio * neutral_flux / (x * atom_density)
                   * to_nm_min)
    rates[aspect], thetas[aspect], loads[aspect] = ion_rate * theta, theta, a
    assert abs(uptake_rate / rates[aspect] - 1) < 1e-9
    assert rates[aspect] < min(ion_rate, neutral_rate)
    print(f"{aspect:2d} | {K:.4f} | {a:.3f} | {theta:.3f} | {flux_ratio:.3f}"
          f" | {rates[aspect]:.1f} | {neutral_rate:.1f}")

# Equal ceilings, found from the computed transmission of the hole.
cross_aspect = brentq(lambda ar: r * (1 + load(floor_response(ar)[0][0], S0))
                      - 1, 2, 60, xtol=1e-5)
cross_response = floor_response(cross_aspect)
cross_theta = self_consistent(cross_response, r, S0)[0]
assert abs(cross_theta - 1 / (1 + np.sqrt(r))) < 1e-5
a_scan = np.geomspace(0.01, 1000, 20001)
ratio = coverage(a_scan, r) / np.minimum(1, 1 / (r * (1 + a_scan)))
assert abs(a_scan[np.argmin(ratio)] / (1 / r - 1) - 1) < 0.002
print(f"Crossover aspect ratio: {cross_aspect:.1f}")
print(f"Crossover K: {cross_response[0][0]:.4f}")
print(f"Crossover theta: {cross_theta:.3f}")
print(f"Crossover rate: {ion_rate*cross_theta:.1f} nm/min")

# Relaxation from bare and full floors, using computed transport at AR 10.
first10, returns10, _ = floor_response(10)


def coverage_speed(time, theta):
    S = S0 * (1 - theta)
    arrival = first10[0] / (1 - returns10[0, 0] * (1 - S))
    return (1 - theta) * arrival / r - theta


for start in (0.0, 1.0):
    run = solve_ivp(coverage_speed, (0, 20), [start], t_eval=[1, 3, 20],
                    rtol=1e-9, atol=1e-11)
    distance = np.abs(run.y[0] - thetas[10])
    bound = abs(start - thetas[10]) * np.exp(-run.t)
    assert np.all(distance <= bound + 1e-7)
tau = site_density / (beta * ion_flux)
print(f"Site density: {site_density/1e4:.1e} cm^-2")
print(f"Coverage relaxation time bound: {tau*1e3:.1f} ms")
print(f"Depth etched in that time at most: {ion_rate/60*tau:.3f} nm")

# Neglected effects, each applied alone to the example.
# A neutral lost on a wall is taken to vanish, leaving no reactive product.
ion_energy, ion_temperature, bare_yield = 100.0, 0.05, 0.05
print(f"Ion energy: {ion_energy:.0f} eV")
print(f"Transverse ion temperature: {ion_temperature:.2f} eV")
print(f"Bare-site sputter yield: {bare_yield:.2f} atoms/ion")
for aspect in (10, 40):
    for wall_loss in (0.001, 0.01):
        lossy = floor_response(aspect, wall_loss=wall_loss)
        lossy_rate = ion_rate * self_consistent(lossy, r, S0)[0]
        assert lossy_rate < rates[aspect]
        print(f"AR {aspect}, wall loss probability {wall_loss:.3f}: "
              f"rate {lossy_rate:.1f} nm/min")
    spread = aspect * np.sqrt(ion_temperature / (2 * ion_energy))

    def arriving(s):
        overlap = 2 / np.pi * (np.arccos(s) - s * np.sqrt(1 - s * s))
        return overlap * s / spread**2 * np.exp(-s * s / (2 * spread**2))
    direct = quad(arriving, 0, 1)[0]
    rad = 0.5 * np.sqrt(rng.random(200000))
    shift = rng.normal(scale=spread, size=(2, len(rad)))
    sampled = np.mean((rad + shift[0])**2 + shift[1]**2 < 0.25)
    assert abs(sampled - direct) < 0.006
    ion_loss_rate = ion_rate * direct * coverage(loads[aspect], r * direct)
    sputter = bare_yield * (1 - thetas[aspect]) / (Y * thetas[aspect])
    uneven = floor_response(aspect, annuli=10)
    mean_theta, local_theta = self_consistent(uneven, r, S0)
    uneven_change = mean_theta / thetas[aspect] - 1
    assert abs(uneven_change) < 0.02
    print(f"AR {aspect}, ions reaching floor directly: {100*direct:.1f} %")
    print(f"AR {aspect}, rate with only those ions, spread evenly: {ion_loss_rate:.1f} nm/min")
    print(f"AR {aspect}, bare-site sputtering adds: {100*sputter:.2f} %")
    print(f"AR {aspect}, uneven floor changes mean rate: "
          f"{100*uneven_change:.3f} %")
    print(f"AR {aspect}, mean theta in innermost and outermost annulus: "
          f"{local_theta[0]:.4f}, {local_theta[-1]:.4f}")

collision_diameter = 0.4e-9
free_path = const.k * temperature / (np.sqrt(2) * np.pi
                                    * collision_diameter**2 * p_total)
deepest = 60 * diameter
assert free_path > 100 * deepest
print(f"Total pressure: {p_total/mtorr:.0f} mTorr")
print(f"Assumed collision diameter: {collision_diameter*1e9:.1f} nm")
print(f"Gas mean free path: {free_path*1e3:.1f} mm")
print(f"Mean free path / deepest hole: {free_path/deepest:.0f}")
print("verified")
```

Output:

```
Hole diameter: 100 nm
Gas temperature: 400 K
Cl partial pressure: 2.0 mTorr
Neutral flux: 5.900e+17 cm^-2 s^-1
Ion flux: 1.00e+16 cm^-2 s^-1
Ion current density: 1.60 mA/cm2
S0 = 0.50, Y = 1.0 atoms/ion, x = 3.0, beta = 3.0
Substrate density: 5.0e+22 cm^-3
Ion load r: 0.1017 (dimensionless)
Ion-limited rate: 120.0 nm/min
AR | K | a | theta | floor/mouth flux | rate | neutral ceiling (nm/min)
 1 | 0.5142 | 0.472 | 0.904 | 0.957 | 108.5 | 801.4
 5 | 0.1909 | 2.119 | 0.888 | 0.809 | 106.6 | 378.4
10 | 0.1093 | 4.074 | 0.863 | 0.642 | 103.6 | 232.6
20 | 0.0595 | 7.909 | 0.784 | 0.369 | 94.1 | 132.4
40 | 0.0313 | 15.491 | 0.554 | 0.127 | 66.5 | 71.6
60 | 0.0213 | 23.023 | 0.398 | 0.067 | 47.8 | 49.1
Crossover aspect ratio: 22.4
Crossover K: 0.0536
Crossover theta: 0.758
Crossover rate: 91.0 nm/min
Site density: 1.0e+15 cm^-2
Coverage relaxation time bound: 33.3 ms
Depth etched in that time at most: 0.067 nm
Ion energy: 100 eV
Transverse ion temperature: 0.05 eV
Bare-site sputter yield: 0.05 atoms/ion
AR 10, wall loss probability 0.001: rate 100.8 nm/min
AR 10, wall loss probability 0.010: rate 75.7 nm/min
AR 10, ions reaching floor directly: 75.1 %
AR 10, rate with only those ions, spread evenly: 81.5 nm/min
AR 10, bare-site sputtering adds: 0.79 %
AR 10, uneven floor changes mean rate: -0.005 %
AR 10, mean theta in innermost and outermost annulus: 0.8642, 0.8623
AR 40, wall loss probability 0.001: rate 31.0 nm/min
AR 40, wall loss probability 0.010: rate 1.3 nm/min
AR 40, ions reaching floor directly: 23.6 %
AR 40, rate with only those ions, spread evenly: 27.3 nm/min
AR 40, bare-site sputtering adds: 4.02 %
AR 40, uneven floor changes mean rate: -0.012 %
AR 40, mean theta in innermost and outermost annulus: 0.5602, 0.5482
Total pressure: 10 mTorr
Assumed collision diameter: 0.4 nm
Gas mean free path: 5.8 mm
Mean free path / deepest hole: 971
verified
```
